# Becquerel's Formula and the Verdet Constant of Spinless Hydrogen: a numerical check

```python
"""Faraday rotation of spinless, nonrelativistic 1s hydrogen (fixed nucleus).

Result under test: the Verdet constant (angle per length and field, B -> 0) is
    V = (e/2mc) * omega * dn/domega,   n - 1 = 2 pi N a0^3 alpha(omega) (dilute gas),
because, to first order in B, the field shifts the frequency argument of the
circular polarisabilities by the Larmor frequency:
    alpha_plus/minus(omega; B) = alpha(omega -/+ B/2)   (atomic units).
alpha(omega) = M(kappa_minus) + M(kappa_plus), kappa = sqrt(1 -/+ 2 omega),
M = <1s| z (H0 + kappa^2/2)^(-1) z |1s>, evaluated as a Sturmian series.
N: atoms per volume; B along +z; light along +z; positive angle: x towards y.
"""
from fractions import Fraction
from functools import lru_cache
from math import factorial, gamma, pi
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE = const.physical_constants["Hartree energy"][0]
FIELD_UNIT = const.physical_constants["atomic unit of mag. flux density"][0]
BECQUEREL = const.e / (2 * const.m_e * const.c)


# ---------- derived formula: Sturmian series and its derivative ----------
def sturmian_terms(kappa, n_max=120):
    """Terms n = 2, 3, ... of M(kappa) and of dM/dkappa (kappa not 1)."""
    n = np.arange(2, n_max + 1, dtype=float)
    q = (1 - kappa) / (1 + kappa)
    base = (256 * kappa**4 / (3 * (1 + kappa)**12)
            * n * (n**2 - 1) * q**(2 * n - 6))
    log_slope = (4 / kappa - 12 / (1 + kappa)
                 - (4 * n - 12) / (1 - kappa**2))
    top, bottom = n * kappa - 2, n * kappa - 1
    shape = top**2 / bottom
    shape_slope = 2 * n * top / bottom - n * top**2 / bottom**2
    return base * shape, base * (log_slope * shape + shape_slope)


def alpha(omega):
    return sum(sturmian_terms(np.sqrt(1 + s * 2 * omega))[0].sum()
               for s in (-1, 1))


def alpha_slope(omega):
    total = 0.0
    for s in (-1, 1):
        kappa = np.sqrt(1 + s * 2 * omega)
        total += s * sturmian_terms(kappa)[1].sum() / kappa
    return total


# ---------- definition: full Hamiltonian in a Cartesian basis ----------
# A function is a dict {(a, b, c, k): coefficient}, meaning a sum of
# coefficient * x^a y^b z^c r^k exp(-r).
@lru_cache(maxsize=None)
def integral(a, b, c, k):
    """Integral over space of x^a y^b z^c r^k exp(-2r)."""
    if a % 2 or b % 2 or c % 2:
        return 0.0
    angular = (2 * gamma((a + 1) / 2) * gamma((b + 1) / 2)
               * gamma((c + 1) / 2) / gamma((a + b + c + 3) / 2))
    power = a + b + c + k + 2
    return angular * gamma(power + 1) / 2.0**(power + 1)


def inner(f, g, extra_r=0):
    total = 0.0
    for (a, b, c, k), u in f.items():
        for (d, e, h, l), v in g.items():
            total += (np.conj(u) * v
                      * integral(a + d, b + e, c + h, k + l + extra_r))
    return total


def times(f, axis, factor=1.0):
    out = {}
    for key, value in f.items():
        new = list(key)
        new[axis] += 1
        out[tuple(new)] = factor * value
    return out


def momentum(f, axis):
    """Component of p = -i grad acting on f."""
    out = {}
    for key, value in f.items():
        pieces = [(1, -2, key[3]), (1, -1, -1)]
        if key[axis]:
            pieces.append((-1, 0, key[axis]))
        for shift, r_shift, factor in pieces:
            new = list(key)
            new[axis] += shift
            new[3] += r_shift
            new = tuple(new)
            out[new] = out.get(new, 0) - 1j * factor * value
    return out


even_keys = [(0, 0, 0, k) for k in range(5)]
even_keys += [(0, 0, 2, k) for k in range(3)]
odd_keys = []
for a, b in ((1, 0), (0, 1)):
    odd_keys += [(a, b, 0, k) for k in range(8)]
    odd_keys += [(a, b, 2, k) for k in range(4)]
basis = []
for key in even_keys + odd_keys:
    norm = np.sqrt(inner({key: 1.0}, {key: 1.0}))
    basis.append({key: 1.0 / norm})
size, n_even = len(basis), len(even_keys)
ev, od = slice(0, n_even), slice(n_even, size)
p_basis = [[momentum(f, i) for i in range(3)] for f in basis]
# vector potential per unit field: (-y/2, x/2, 0)
a_basis = [[times(f, 1, -0.5), times(f, 0, 0.5), {}] for f in basis]
S, H0, H1, H2, X, Y = (np.zeros((size, size), complex) for _ in range(6))
for i in range(size):
    for j in range(size):
        S[i, j] = inner(basis[i], basis[j])
        X[i, j] = inner(basis[i], times(basis[j], 0))
        Y[i, j] = inner(basis[i], times(basis[j], 1))
        H0[i, j] = -inner(basis[i], basis[j], -1)
        for t in range(3):
            pi_, pj = p_basis[i][t], p_basis[j][t]
            ai, aj = a_basis[i][t], a_basis[j][t]
            H0[i, j] += 0.5 * inner(pi_, pj)
            H1[i, j] += 0.5 * (inner(pi_, aj) + inner(ai, pj))
            H2[i, j] += 0.5 * inner(ai, aj)


def polarisability_tensor(omega, field, diamagnetic=True):
    """Dipole d_i = alpha_ij E_j for E exp(-i omega t), i, j in (x, y)."""
    H = H0 + field * H1 + (field**2 * H2 if diamagnetic else 0)
    energies, vectors = eigh(H[ev, ev], S[ev, ev])
    e0, ground = energies[0], vectors[:, 0]
    v = np.column_stack([X[od, ev] @ ground, Y[od, ev] @ ground])
    f_res = np.linalg.solve(H[od, od] - (e0 + omega) * S[od, od], v)
    f_anti = np.linalg.solve(H[od, od] - (e0 - omega) * S[od, od], v)
    tensor = v.conj().T @ f_res + (v.conj().T @ f_anti).T
    norms = [np.real(f[:, 0].conj() @ S[od, od] @ f[:, 0])
             for f in (f_res, f_anti)]
    return tensor, norms


# ---------- example parameters ----------
density = 1.0e25          # atoms per m^3
wavelength = 500e-9       # m
field_tesla = 10.0
path = 1.0                # m


def omega_au(lam):
    return 2 * pi * const.c / lam * const.hbar / HARTREE


def refractivity(lam):
    return 2 * pi * density * BOHR**3 * alpha(omega_au(lam))


def verdet(lam):
    w = omega_au(lam)
    return BECQUEREL * 2 * pi * density * BOHR**3 * w * alpha_slope(w)


w = omega_au(wavelength)
slope = alpha_slope(w)

# Test: series against the basis-set response without a magnetic field
free_tensor, (norm_res, norm_anti) = polarisability_tensor(w, 0.0)
assert abs(free_tensor[0, 0] - alpha(w)) < 1e-7
assert abs(norm_res - norm_anti - slope) < 1e-6

# Test: Larmor shift at a large field, diamagnetic term removed
big_field = 0.1
tensor, _ = polarisability_tensor(w, big_field, diamagnetic=False)
circular = {}
for sign in (1, -1):
    e_vec = np.array([1, sign * 1j]) / np.sqrt(2)
    circular[sign] = np.real(e_vec.conj() @ tensor @ e_vec)
    assert abs(circular[sign] - alpha(w - sign * big_field / 2)) < 1e-6

# Test: full Hamiltonian; linear coefficient and quadratic correction
def relative_correction(field):
    t, _ = polarisability_tensor(w, field)
    return np.real(-1j * t[0, 1]) / (field / 2) / slope - 1


corr_small, corr_large = relative_correction(0.005), relative_correction(0.01)
assert abs(relative_correction(1e-3)) < 1e-3
assert abs(corr_large / corr_small - 4) < 0.1
quadratic = corr_small / 0.005**2

# Test: exact low-frequency coefficients from polynomial solutions
def apply_inverse(g):
    """Solve (H0 - E0) u = g for p-wave radial polynomials times exp(-r)."""
    u = {}
    for j in range(max(g), 0, -1):
        u[j + 1] = (g.get(j, 0) + Fraction((j + 2) * (j + 1) - 2, 2)
                    * u.get(j + 2, 0)) / j
    return u


coefficients, radial = [], {2: Fraction(2)}
for order in range(15):
    radial = apply_inverse(radial)
    if order % 2 == 0:
        moment = sum(2 * c * Fraction(factorial(p + 2), 2**(p + 3))
                     for p, c in radial.items()) / 3
        coefficients.append(2 * moment)
power_sum = sum(float(c) * 0.05**(2 * k) for k, c in enumerate(coefficients))
assert abs(power_sum - alpha(0.05)) < 1e-9

# Test: pole at the 1s-2p line carries the directly integrated strength
radial_dipole = quad(lambda r: 2 * np.exp(-r) * r**3
                     * r * np.exp(-r / 2) / (2 * np.sqrt(6)), 0, 80)[0]
line = 0.5 * (1 - 1 / 4)
strength = 2 / 3 * line * radial_dipole**2
near = line - 1e-7
assert abs((line**2 - near**2) * alpha(near) - strength) < 1e-5

# Test: positive slope on both sides of the first three lines (n = 2, 3, 4);
# the last grid point, 0.48, lies on the n = 5 pole and tests nothing
assert all(alpha_slope(x) > 0 for x in np.linspace(0.02, 0.48, 47))

# Test: Becquerel's wavelength form with a numerical derivative of n
step = 1e-4 * wavelength
dn_dlam = (refractivity(wavelength + step)
           - refractivity(wavelength - step)) / (2 * step)
V = verdet(wavelength)
assert abs(-BECQUEREL * wavelength * dn_dlam / V - 1) < 1e-6

# Test: propagate x-polarised light through the gyrotropic gas
tensor, _ = polarisability_tensor(w, field_tesla / FIELD_UNIT)
chi = 4 * pi * density * BOHR**3 * tensor
chi_values, modes = np.linalg.eigh((chi + chi.conj().T) / 2)
index_minus_one = chi_values / (1 + np.sqrt(1 + chi_values))
phase = (2 * pi / wavelength * path
         * (index_minus_one - index_minus_one.mean()))
wave = modes @ (np.exp(1j * phase) * (modes.conj().T @ np.array([1, 0])))
angle_wave = np.arctan2(wave[1].real, wave[0].real)
angle_formula = V * field_tesla * path
assert abs(angle_wave / angle_formula - 1) < 3e-4

# ---------- printed numbers ----------
print(f"density N = {density:.3e} m^-3")
print(f"wavelength = {wavelength * 1e9:.1f} nm")
print(f"photon frequency omega = {w:.7f} a.u.")
for name, s in (("minus", -1), ("plus", 1)):
    kappa = np.sqrt(1 + s * 2 * w)
    values, slopes = sturmian_terms(kappa)
    print(f"kappa_{name} = {kappa:.7f} (dimensionless)")
    for n in (2, 3, 4):
        print(f"  term n={n} of M(kappa_{name}) = {values[n-2]:.7f} a.u.")
    print(f"  M(kappa_{name}) = {values.sum():.7f} a.u.")
    print(f"  dM/dkappa at kappa_{name} = {slopes.sum():.6f} a.u.")
print(f"alpha(omega) = {alpha(w):.6f} a.u.")
print(f"d alpha/d omega = {slope:.6f} a.u.")
print(f"squared norm, resonant function = {norm_res:.6f} a.u.")
print(f"squared norm, antiresonant function = {norm_anti:.6f} a.u.")
for k in range(3):
    print(f"coefficient of omega^{2*k} in alpha = {coefficients[k]}"
          f" = {float(coefficients[k]):.6f} a.u.")
print(f"1s-2p oscillator strength = {strength:.6f} (dimensionless)")
print(f"Larmor test field = {big_field:.3f} a.u.")
for sign, name in ((1, "plus"), (-1, "minus")):
    print(f"  alpha_{name} from basis = {circular[sign]:.6f} a.u.")
    print(f"  alpha at shifted frequency = "
          f"{alpha(w - sign * big_field / 2):.6f} a.u.")
print(f"relative correction to V, B=0.005 a.u. = {corr_small:.4e}")
print(f"relative correction to V, B=0.010 a.u. = {corr_large:.4e}")
print(f"relative correction / B^2 = {quadratic:.2f} a.u.")
print(f"atomic unit of field = {FIELD_UNIT:.5e} T")
print(f"relative correction at {field_tesla:.0f} T = "
      f"{quadratic * (field_tesla / FIELD_UNIT)**2:.1e}")
print(f"e/(2mc) = {BECQUEREL:.4f} rad/(T m)")
print(f"2 pi N a0^3 = {2 * pi * density * BOHR**3:.5e} (dimensionless)")
print(f"n - 1 = {refractivity(wavelength):.5e} (dimensionless)")
print(f"dn/dlambda = {dn_dlam:.5e} m^-1")
print(f"Verdet constant V = {V:.5e} rad/(T m)")
print(f"V converted = {V * 180 * 60 / pi * 1e-6:.4e} arcmin/(G cm)")
print(f"field = {field_tesla:.1f} T, path = {path:.1f} m")
print(f"rotation from V B l = {angle_formula * 1e3:.4f} mrad")
print(f"rotation from wave propagation = {angle_wave * 1e3:.4f} mrad")
for lam in (200e-9, 300e-9, 500e-9, 800e-9):
    x = omega_au(lam)
    low = (BECQUEREL * 2 * pi * density * BOHR**3
           * (2 * float(coefficients[1]) * x**2
              + 4 * float(coefficients[2]) * x**4))
    print(f"{lam * 1e9:.0f} nm: V = {verdet(lam):.4e},"
          f" two-term law = {low:.4e} rad/(T m)")
print("PASS")
```

Printed output:

```
density N = 1.000e+25 m^-3
wavelength = 500.0 nm
photon frequency omega = 0.0911267 a.u.
kappa_minus = 0.9042934 (dimensionless)
  term n=2 of M(kappa_minus) = 2.7008602 a.u.
  term n=3 of M(kappa_minus) = 0.1786764 a.u.
  term n=4 of M(kappa_minus) = 0.0038001 a.u.
  M(kappa_minus) = 2.8833716 a.u.
  dM/dkappa at kappa_minus = -8.140373 a.u.
kappa_plus = 1.0873148 (dimensionless)
  term n=2 of M(kappa_plus) = 1.5522824 a.u.
  term n=3 of M(kappa_plus) = 0.2946417 a.u.
  term n=4 of M(kappa_plus) = 0.0030168 a.u.
  M(kappa_plus) = 1.8499580 a.u.
  dM/dkappa at kappa_plus = -3.901719 a.u.
alpha(omega) = 4.733330 a.u.
d alpha/d omega = 5.413517 a.u.
squared norm, resonant function = 9.001916 a.u.
squared norm, antiresonant function = 3.588399 a.u.
coefficient of omega^0 in alpha = 9/2 = 4.500000 a.u.
coefficient of omega^2 in alpha = 319/12 = 26.583333 a.u.
coefficient of omega^4 in alpha = 297541/1728 = 172.188079 a.u.
1s-2p oscillator strength = 0.416197 (dimensionless)
Larmor test field = 0.100 a.u.
  alpha_plus from basis = 4.545462 a.u.
  alpha at shifted frequency = 4.545462 a.u.
  alpha_minus from basis = 5.108402 a.u.
  alpha at shifted frequency = 5.108402 a.u.
relative correction to V, B=0.005 a.u. = -2.4837e-04
relative correction to V, B=0.010 a.u. = -9.9243e-04
relative correction / B^2 = -9.93 a.u.
atomic unit of field = 2.35052e+05 T
relative correction at 10 T = -1.8e-08
e/(2mc) = 293.3396 rad/(T m)
2 pi N a0^3 = 9.31072e-06 (dimensionless)
n - 1 = 4.40707e-05 (dimensionless)
dn/dlambda = -9.18625e+00 m^-1
Verdet constant V = 1.34735e-03 rad/(T m)
V converted = 4.6318e-06 arcmin/(G cm)
field = 10.0 T, path = 1.0 m
rotation from V B l = 13.4735 mrad
rotation from wave propagation = 13.4729 mrad
200 nm: V = 1.7546e-02, two-term law = 1.2604e-02 rad/(T m)
300 nm: V = 4.6461e-03, two-term law = 4.3504e-03 rad/(T m)
500 nm: V = 1.3473e-03, two-term law = 1.3355e-03 rad/(T m)
800 nm: V = 4.9149e-04, two-term law = 4.9082e-04 rad/(T m)
PASS
```
